# Why mirror-image ferroelectric tunnel barriers have equal zero-bias conductance: test program

```python
# Result under test: a ferroelectric tunnel barrier and its mirror image, between
# identical electrodes, have the same zero-bias conductance, G(+P) = G(-P), without
# WKB; at finite bias only I(-P, V) = -I(+P, -V) holds.
# Symbols: P polarization (uC/cm2, positive to the right), V bias of the right
# electrode (volt), T transmission, t and r amplitudes, k2 squared parallel wave
# number (bohr^-2), lam screening length, d film thickness (angstrom).
# Energies are in eV in the profiles and in hartree inside the wave solver.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.special import digamma

HA = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0] * 1e10        # angstrom
G0 = sc.physical_constants['conductance quantum'][0]         # siemens
CM2 = (BOHR * 1e-8) ** 2                                     # bohr^2 in cm^2

# Rough typical inputs: hafnia-zirconia film between gold electrodes
EF, BARRIER, MASS, EPS, POL, D = 5.5, 2.6, 0.2, 30.0, 10.0, 30.0
EPS_OPT, GAP, TEMP, E_COERCIVE, E_BREAK = 4.0, 5.5, 300.0, 3.0, 6.0
kf = np.sqrt(2 * EF / HA)
density = kf ** 3 / (3 * np.pi ** 2)
LAM = np.sqrt(2 * (EF / HA) / (3 * 4 * np.pi * density)) * BOHR


def pol_field(P):
    """P / eps0 in volt per angstrom."""
    return P * 1e-2 / sc.epsilon_0 * 1e-10


def displacement(P, V=0.0, lam2=LAM):
    """D / eps0 in volt per angstrom."""
    return (pol_field(P) * D / EPS - V) / (LAM + lam2 + D / EPS)


def film_field(P, V=0.0):
    """Electric field in the film, MV/cm."""
    return (displacement(P, V) - pol_field(P)) / EPS * 100


def electron_energy(x, region, P, V=0.0, lam2=LAM):
    """Potential energy in eV; region 0 left metal, 1 film, 2 right metal."""
    F = displacement(P, V, lam2)
    if region == 0:
        return F * LAM * np.exp(x / LAM)
    if region == 2:
        return -V - F * lam2 * np.exp(-(x - D) / lam2)
    left, right = F * LAM, -V - F * lam2
    return EF + BARRIER + left + (right - left) * x / D


def device(P, V=0.0, lam2=LAM, n=600, image=False, two_band=False, mass_par=MASS):
    """Slices: width (bohr), energy (hartree), mass, mass ratio, right band bottom."""
    ne = n // 3
    h1, hf, h2 = 12 * LAM / ne, D / n, 12 * lam2 / ne
    x1 = -12 * LAM + h1 * (np.arange(ne) + 0.5)
    xf = hf * (np.arange(n) + 0.5)
    x2 = D + h2 * (np.arange(ne) + 0.5)
    vf = electron_energy(xf, 1, P, V, lam2)
    if image:
        z = xf / D
        coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10   # eV angstrom
        vf = vf - coulomb / (4 * EPS_OPT * D) * (
            -2 * np.euler_gamma - digamma(z) - digamma(1 - z))
        vf = np.maximum(vf, EF)
    mf = MASS * (1 - (vf - EF) / GAP) if two_band else np.full(n, MASS)
    ratio_f = np.full(n, MASS / mass_par)
    one = np.ones(ne)
    v = np.concatenate([electron_energy(x1, 0, P, V, lam2), vf,
                        electron_energy(x2, 2, P, V, lam2)])
    h = np.concatenate([h1 * one, np.full(n, hf), h2 * one])
    return (h / BOHR, v / HA, np.concatenate([one, mf, one]),
            np.concatenate([one, ratio_f, one]), -V / HA)


def scatter(dev, E, k2, keep=False):
    """Left-incident wave: t, r, T and, if asked, psi at the slice boundaries."""
    h, v, m, ratio, bottom_right = dev
    q_left = np.sqrt(2 * E - k2 + 0j)
    q_right = np.sqrt(2 * (E - bottom_right) - k2 + 0j)
    u, w = np.ones_like(q_right), 1j * q_right               # psi and psi'/m
    stored = [u]
    for j in range(len(h) - 1, -1, -1):
        q = np.sqrt(2 * m[j] * (E - v[j]) - k2 * ratio[j] + 0j)
        c, s = np.cos(q * h[j]), np.sin(q * h[j]) / q
        u, w = c * u - m[j] * s * w, q * q * s / m[j] * u + c * w
        if keep:
            stored.append(u)
    a = (u + w / (1j * q_left)) / 2
    b = (u - w / (1j * q_left)) / 2
    T = (q_right / q_left).real / abs(a) ** 2
    if keep:
        return 1 / a, b / a, T, np.array(stored[::-1]) / a
    return 1 / a, b / a, T


def channel_sum(dev, energies_ev, nk=32):
    """Transmission summed over parallel momentum, per bohr^2 and per spin."""
    s, ws = np.polynomial.legendre.leggauss(nk)
    k2, wk = 0.1 * (s + 1), 0.1 * ws
    E = np.atleast_1d(energies_ev)[:, None] / HA
    T = scatter(dev, E + 0 * k2[None, :], k2[None, :] + 0 * E)[2]
    return T @ wk / (4 * np.pi)


def conductance(dev, nk=32):
    return G0 * channel_sum(dev, EF, nk)[0] / CM2            # S/cm2


def current(P, V):
    """Zero-temperature current density, A/cm2."""
    s, ws = np.polynomial.legendre.leggauss(12)
    energies = EF - V / 2 + V / 2 * s
    return G0 * np.sum(ws * V / 2 * channel_sum(device(P, V), energies)) / CM2


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# Test: closed-form electrostatics against a discretized Poisson equation
def poisson_interfaces(P, V, nm=600, nf=300):
    cells = np.concatenate([np.full(nm, 12 * LAM / nm), np.full(nf, D / nf),
                            np.full(nm, 12 * LAM / nm)])
    film = np.zeros(len(cells), bool)
    film[nm:nm + nf] = True
    g = np.where(film, EPS, 1.0) / cells
    p = np.where(film, pol_field(P), 0.0)
    metal = np.where(film, 0.0, cells) / 2
    size = len(cells) + 1
    A, rhs = np.zeros((size, size)), np.zeros(size)
    A[0, 0] = A[-1, -1] = 1
    rhs[-1] = V
    for i in range(1, size - 1):
        screen = (metal[i - 1] + metal[i]) / LAM ** 2
        A[i, i - 1], A[i, i + 1] = -g[i - 1], -g[i]
        A[i, i] = g[i - 1] + g[i] + screen
        rhs[i] = p[i - 1] - p[i] + screen * (V if i > nm + nf // 2 else 0.0)
    phi = np.linalg.solve(A, rhs)
    return -phi[nm], -phi[nm + nf]


for bias in (0.0, 0.2):
    numeric = poisson_interfaces(POL, bias)
    assert close(numeric[0], electron_energy(0.0, 0, POL, bias), 2e-3)
    assert close(numeric[1], electron_energy(D, 2, POL, bias), 2e-3)

# Normal-incidence amplitudes for both polarization states
plus, minus, flat = device(POL), device(-POL), device(0.0)
E_F = EF / HA
tp, rp, Tp, psi_p = scatter(plus, E_F, 0.0, keep=True)
tm, rm, Tm, psi_m = scatter(minus, E_F, 0.0, keep=True)
T_flat = scatter(flat, E_F, 0.0)[2]
assert close(Tp, Tm, 1e-8) and abs(tp - tm) < 1e-8 * abs(tp)
assert abs(rm + np.conj(rp) * tp / np.conj(tp)) < 1e-7


# Test: transmission against an adaptive differential-equation solver
def ode_transmission(P):
    q = np.sqrt(2 * E_F)
    y = np.array([1.0 + 0j, 1j * q])
    for region, start, stop, m in ((2, D + 12 * LAM, D, 1.0), (1, D, 0.0, MASS),
                                   (0, 0.0, -12 * LAM, 1.0)):
        def rhs(x, z, region=region, m=m):
            v = electron_energy(x * BOHR, region, P) / HA
            return [m * z[1], 2 * (v - E_F) * z[0]]
        y = solve_ivp(rhs, (start / BOHR, stop / BOHR), y, method='DOP853',
                      rtol=1e-10, atol=1e-12).y[:, -1]
    return 1 / abs((y[0] + y[1] / (1j * q)) / 2) ** 2


T_ode_p, T_ode_m = ode_transmission(POL), ode_transmission(-POL)
assert close(Tp, T_ode_p, 1e-3) and close(T_ode_p, T_ode_m, 1e-6)


def wkb(dev):
    h, v, m = dev[:3]
    return np.exp(-2 * np.sum(h * np.sqrt(np.maximum(2 * m * (v - E_F), 0))))


# Test: first-order response formula against finite differences of ln T
N_FILM, N_EL = 600, 200


def response(dev, fraction):
    """d ln T / dV per angstrom at a film position: finite difference, formula, WKB."""
    h, v, m, ratio, bottom = dev
    mid = N_EL + int(fraction * N_FILM)
    block = slice(mid - 5, mid + 5)
    width = np.sum(h[block])
    step, logs = 1e-3 / HA, []
    for sign in (1, -1):
        changed = v.copy()
        changed[block] += sign * step
        logs.append(np.log(scatter((h, changed, m, ratio, bottom), E_F, 0.0)[2]))
    fd = (logs[0] - logs[1]) / (2 * step)
    t, _, _, left = scatter(dev, E_F, 0.0, keep=True)
    reverse = (h[::-1], v[::-1], m[::-1], ratio[::-1], 0.0)
    right = scatter(reverse, E_F, 0.0, keep=True)[3][::-1]
    f = left * right
    integral = np.sum(h[block] * (f[mid - 5:mid + 5] + f[mid - 4:mid + 6]) / 2)
    formula = 2 * np.real(-1j / np.sqrt(2 * E_F) * integral / t)
    local = -2 * MASS / np.sqrt(2 * MASS * (np.mean(v[block]) - E_F))
    unit = HA * width * BOHR
    return fd / unit, formula / unit, local * width / unit


resp = {(name, f): response(dev, f) for name, dev in
        (('+P', plus), ('-P', minus), ('P=0', flat)) for f in (0.25, 0.75)}
for fd, formula, _ in resp.values():
    assert close(fd, formula, 1e-3)
assert close(resp['+P', 0.25][0], resp['-P', 0.75][0], 1e-5)
assert close(resp['P=0', 0.25][0], resp['P=0', 0.75][0], 1e-5)
assert abs(resp['+P', 0.25][0] / resp['+P', 0.75][0] - 1) > 0.02


def stored_density(psi):
    rho = abs(psi[N_EL:N_EL + N_FILM + 1]) ** 2
    return np.sum((rho[1:] + rho[:-1]) / 2) * D / N_FILM


dens_p, dens_m = stored_density(psi_p), stored_density(psi_m)
assert abs(dens_p / dens_m - 1) > 0.02

# Conductance per area, its evenness in P and its mesh convergence (the size of the
# change by tilt holds for linear screening only; nonlinear Thomas-Fermi screening
# reduces it to about a third)
Gp, Gm, Gflat = conductance(plus), conductance(minus), conductance(flat)
assert close(Gp, Gm, 1e-8)
shift = conductance(device(POL, n=1200), nk=64) / Gp - 1
assert abs(shift) < 1e-3
change_full = Gp / Gflat - 1
change_half = conductance(device(POL / 2)) / Gflat - 1
assert close(change_full / change_half, 4.0, 0.10)

# Finite bias: mirror law, slope at zero bias, linear onset of the asymmetry
# (its size holds for linear screening and a parabolic band only)
slope = (current(POL, 0.01) - current(POL, -0.01)) / 0.02
assert close(slope, Gp, 1e-3)
table = {V: (current(POL, V), current(-POL, V)) for V in (0.05, 0.1, 0.2, 0.5)}
assert close(table[0.5][1], -current(POL, -0.5), 1e-7)
asym = {V: (a - b) / (a + b) for V, (a, b) in table.items()}
assert abs(asym[0.5]) > 1e-3
assert close(asym[0.1] / asym[0.05], 2.0, 0.05)

# Broken mirror: the right electrode screens over twice the length, with unit
# background permittivity and a parabolic band in the film; the ratio depends on
# both, and another background permittivity can even reverse its direction
Gp_broken = conductance(device(POL, lam2=2 * LAM))
Gm_broken = conductance(device(-POL, lam2=2 * LAM))
mean_barrier = [BARRIER + displacement(s * POL, 0.0, 2 * LAM) * (LAM - 2 * LAM) / 2
                for s in (1, -1)]
assert Gp_broken > 1.2 * Gm_broken and mean_barrier[0] < mean_barrier[1]


# Rough interfaces: disordered lattice strip with mixing of four channels
def strip(onsite, energy=-0.3):
    length, width = onsite.shape
    n = np.arange(1, width + 1)
    modes = np.sqrt(2 / (width + 1)) * np.sin(np.pi * np.outer(n, n) / (width + 1))
    k = np.arccos(-(energy + 2 * np.cos(np.pi * n / (width + 1))) / 2)
    sigma = modes @ np.diag(-np.exp(1j * k)) @ modes.T
    H = np.diag(onsite.ravel()).astype(complex)
    for i in range(length):
        for j in range(width):
            a = i * width + j
            if j + 1 < width:
                H[a, a + 1] = H[a + 1, a] = -1
            if i + 1 < length:
                H[a, a + width] = H[a + width, a] = -1
    H[:width, :width] += sigma
    H[-width:, -width:] += sigma
    green = np.linalg.inv(energy * np.eye(length * width) - H)
    root = np.sqrt(2 * np.sin(k))
    t = root[:, None] * (modes.T @ green[-width:, :width] @ modes) * root[None, :]
    return np.sum(abs(t) ** 2, axis=0)                       # per incident channel


rng = np.random.default_rng(3)
rough = np.linspace(4.0, 2.0, 5)[:, None] + rng.uniform(-1, 1, (5, 4))
strip_p, strip_m = strip(rough), strip(rough[::-1])
assert close(strip_p.sum(), strip_m.sum(), 1e-9)
channel_change = np.max(abs(strip_p / strip_m - 1))
assert channel_change > 0.05

# Rough size of some effects left out of the basic model; each must keep the equality.
# The image-force factor depends on the cutoff of the potential, here at the Fermi
# level, and the two-band factor on the mass used in matching at the interfaces.
variants = {}
for name, options in (('image force', dict(image=True)),
                      ('two-band dispersion', dict(two_band=True)),
                      ('in-plane mass doubled', dict(mass_par=2 * MASS))):
    a, b = conductance(device(POL, **options)), conductance(device(-POL, **options))
    assert close(a, b, 1e-7)
    variants[name] = a / Gp
kT = sc.k * TEMP / sc.e
s, ws = np.polynomial.legendre.leggauss(40)
window = 15 * kT * s
thermal = 15 * kT * ws / (4 * kT * np.cosh(window / (2 * kT)) ** 2)
warm = [G0 * np.sum(thermal * channel_sum(dev, EF + window)) / CM2
        for dev in (plus, minus)]
assert close(warm[0], warm[1], 1e-8)
richardson = MASS * 4 * np.pi * sc.m_e * sc.k ** 2 * sc.e / sc.h ** 3 * 1e-4
top = BARRIER + displacement(POL) * LAM
log_thermionic = np.log10(richardson * TEMP ** 2 / kT / Gp) - top / kT / np.log(10)
assert log_thermionic < -3

print(f'Input Fermi energy {EF} eV; mean barrier {BARRIER} eV')
print(f'Input film mass {MASS} m_e; static permittivity {EPS}')
print(f'Input polarization {POL} uC/cm2; thickness {D} angstrom = {D/10} nm')
print(f'Input optical permittivity {EPS_OPT}; gap {GAP} eV; temperature {TEMP} K')
print(f'Screening length {LAM:.4f} angstrom')
print(f'Screening charge D at +P {displacement(POL)*sc.epsilon_0*1e12:.3f} uC/cm2')
print(f'Barrier at left, right edge, +P: {BARRIER+displacement(POL)*LAM:.4f}, '
      f'{BARRIER-displacement(POL)*LAM:.4f} eV')
print(f'Barrier at left, right edge, -P: {BARRIER+displacement(-POL)*LAM:.4f}, '
      f'{BARRIER-displacement(-POL)*LAM:.4f} eV')
print(f'Normal-incidence T, +P and -P: {Tp:.8e}, {Tm:.8e}')
print(f'Same from adaptive solver: {T_ode_p:.8e}, {T_ode_m:.8e}')
print(f'Normal-incidence T, P=0: {T_flat:.6e}')
print(f'WKB exponential alone, +P, -P, P=0: {wkb(plus):.4e}, {wkb(minus):.4e}, '
      f'{wkb(flat):.4e}')
print(f'Reflection phase, +P minus -P: {np.degrees(np.angle(rp/rm)):.3f} degrees')
print(f'Integral of |psi|^2 in film, left incidence, +P, -P: {dens_p:.4f}, '
      f'{dens_m:.4f} angstrom')
for (name, f), (fd, formula, local) in resp.items():
    print(f'dlnT/dV at {f} d, {name}: difference {fd:.5f}, formula {formula:.5f}, '
          f'WKB {local:.5f} per eV angstrom')
print(f'Conductance per area, +P and -P: {Gp:.8e}, {Gm:.8e} S/cm2')
print(f'Relative difference of the two: {abs(Gp/Gm-1):.1e}')
print(f'Conductance per area, P=0: {Gflat:.6e} S/cm2')
print(f'Relative change by tilt, full P and half P: {100*change_full:.4f}, '
      f'{100*change_half:.4f} percent')
print(f'Shift of G on doubling mesh and k points: {100*shift:.5f} percent')
print(f'Slope of I(V) at zero bias, +P: {slope:.6e} S/cm2')
for V, (a, b) in table.items():
    print(f'V={V} V: I(+P) {a:.5e}, I(-P) {b:.5e} A/cm2, '
          f'(difference/sum) {100*asym[V]:.4f} percent')
print(f'Right screening length doubled: G(+P) {Gp_broken:.4e}, '
      f'G(-P) {Gm_broken:.4e} S/cm2, ratio {Gp_broken/Gm_broken:.3f}')
print(f'Mean barriers then, +P and -P: {mean_barrier[0]:.4f}, '
      f'{mean_barrier[1]:.4f} eV')
print(f'Rough strip, total T, device and mirror: {strip_p.sum():.8e}, '
      f'{strip_m.sum():.8e}')
print(f'Rough strip, largest one-channel change: {100*channel_change:.1f} percent')
for name, factor in variants.items():
    print(f'Factor on G from {name}: {factor:.4g}')
print(f'Factor on G from temperature {TEMP} K: {warm[0]/Gp:.5f}')
print(f'log10 of thermionic over tunnel conductance: {log_thermionic:.1f}')
print(f'Film field at V=0, +P: {film_field(POL):.3f} MV/cm')
print(f'Film field at V=0.5 V, +P and -P: {film_field(POL, 0.5):.3f}, '
      f'{film_field(-POL, 0.5):.3f} MV/cm')
print(f'Rough coercive and breakdown fields (inputs): {E_COERCIVE}, {E_BREAK} MV/cm')
print('all tests passed')
```

Output:

```
Input Fermi energy 5.5 eV; mean barrier 2.6 eV
Input film mass 0.2 m_e; static permittivity 30.0
Input polarization 10.0 uC/cm2; thickness 30.0 angstrom = 3.0 nm
Input optical permittivity 4.0; gap 5.5 eV; temperature 300.0 K
Screening length 0.5881 angstrom
Screening charge D at +P 4.595 uC/cm2
Barrier at left, right edge, +P: 2.9052, 2.2948 eV
Barrier at left, right edge, -P: 2.2948, 2.9052 eV
Normal-incidence T, +P and -P: 7.97749728e-10, 7.97749728e-10
Same from adaptive solver: 7.97750313e-10, 7.97750313e-10
Normal-incidence T, P=0: 7.896227e-10
WKB exponential alone, +P, -P, P=0: 2.3927e-10, 2.3927e-10, 2.3623e-10
Reflection phase, +P minus -P: -11.441 degrees
Integral of |psi|^2 in film, left incidence, +P, -P: 1.4003, 1.8628 angstrom
dlnT/dV at 0.25 d, +P: difference -0.13830, formula -0.13830, WKB -0.13810 per eV angstrom
dlnT/dV at 0.75 d, +P: difference -0.14672, formula -0.14672, WKB -0.14645 per eV angstrom
dlnT/dV at 0.25 d, -P: difference -0.14672, formula -0.14672, WKB -0.14645 per eV angstrom
dlnT/dV at 0.75 d, -P: difference -0.13830, formula -0.13830, WKB -0.13810 per eV angstrom
dlnT/dV at 0.25 d, P=0: difference -0.14232, formula -0.14232, WKB -0.14209 per eV angstrom
dlnT/dV at 0.75 d, P=0: difference -0.14232, formula -0.14232, WKB -0.14209 per eV angstrom
Conductance per area, +P and -P: 6.05739559e-01, 6.05739559e-01 S/cm2
Relative difference of the two: 1.7e-15
Conductance per area, P=0: 6.001397e-01 S/cm2
Relative change by tilt, full P and half P: 0.9331, 0.2324 percent
Shift of G on doubling mesh and k points: 0.00005 percent
Slope of I(V) at zero bias, +P: 6.057888e-01 S/cm2
V=0.05 V: I(+P) 3.03638e-02, I(-P) 3.03333e-02 A/cm2, (difference/sum) 0.0502 percent
V=0.1 V: I(+P) 6.11289e-02, I(-P) 6.10060e-02 A/cm2, (difference/sum) 0.1007 percent
V=0.2 V: I(+P) 1.25384e-01, I(-P) 1.24876e-01 A/cm2, (difference/sum) 0.2028 percent
V=0.5 V: I(+P) 3.70889e-01, I(-P) 3.66966e-01 A/cm2, (difference/sum) 0.5317 percent
Right screening length doubled: G(+P) 1.0306e+00, G(-P) 3.6110e-01 S/cm2, ratio 2.854
Mean barriers then, +P and -P: 2.4799, 2.7201 eV
Rough strip, total T, device and mirror: 2.01032188e-01, 2.01032188e-01
Rough strip, largest one-channel change: 1504.6 percent
Factor on G from image force: 4.334
Factor on G from two-band dispersion: 222
Factor on G from in-plane mass doubled: 1.991
Factor on G from temperature 300.0 K: 1.02170
log10 of thermionic over tunnel conductance: -40.7
Film field at V=0, +P: -2.035 MV/cm
Film field at V=0.5 V, +P and -P: -2.801, 1.269 MV/cm
Rough coercive and breakdown fields (inputs): 3.0, 6.0 MV/cm
all tests passed
```
